# Choosing the fitting window in leading-edge analysis of hydrogen desorption: a numerical check

```python
"""Leading-edge analysis of second-order hydrogen desorption.

Result under test: a line fitted to ln(rate) against 1/kT, from a
detection floor to the point where a fraction f has desorbed, gives
  E_fit = E(c0) * (1 - G*d*C(L))   to first order in d,
  G = 2/c0 - E'(c0)/kT,  C(L) = 6*(L - 2 + (L+2)*exp(-L))/L**3.
c0: initial coverage (ML), d: desorbed amount at the window top (ML),
L: E times the window length in 1/kT, E(c): activation energy (eV).
Rate law: r = NU * c**2 * exp(-E(c)/kT), heating rate BETA.
The parameters are chosen, in the rough regime of H on molybdenum.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, cumulative_trapezoid
from scipy.interpolate import CubicSpline
from scipy.ndimage import uniform_filter1d
from scipy.special import exp1

K = const.k / const.e          # Boltzmann constant, eV/K
NU, BETA = 1e13, 2.0           # 1/s, K/s
E_ZERO, W = 1.30, 0.25         # eV
SIGMA = 2e-6                   # detector noise, ML/s
FLOOR = 10 * SIGMA             # lower edge of the window, ML/s
STEP, T_REF = 0.2, 400.0       # K


def true_energy(c):
    return E_ZERO - W * c**1.5


def true_slope(c):
    return -1.5 * W * np.sqrt(c)


def simulate(c0, step=STEP, energy=true_energy, power=0.0,
             readsorb=0.0, decades=0.0):
    """Return temperature, coverage and net desorption rate."""
    temp = np.arange(200.0, 700.0 + step / 2, step)

    def rate(t, c):
        c = np.maximum(c, 0.0)
        prefactor = NU * (t / T_REF)**power * 10**(decades * (c - c0))
        gross = prefactor * c**2 * np.exp(-energy(c) / (K * t))
        return gross / (1 + readsorb * (1 - c)**2)

    sol = solve_ivp(lambda t, y: -rate(t, y) / BETA,
                    (temp[0], temp[-1]), [c0], method="LSODA",
                    t_eval=temp, rtol=1e-10, atol=1e-14, max_step=2.0)
    assert sol.success
    return temp, sol.y[0], rate(temp, sol.y[0])


def find_window(temp, rate, fraction):
    """Window, initial coverage and coverage, from the trace alone."""
    gone = cumulative_trapezoid(rate, temp, initial=0.0) / BETA
    total = gone[-1]
    top = int(np.argmax(gone >= fraction * total))
    smooth = uniform_filter1d(rate, 15)
    low = np.nonzero(smooth[:top] < FLOOR)[0][-1] + 1
    return slice(low, top + 1), total, total - gone


def line_fit(temp, y):
    """Activation energy and intercept of y against 1/kT."""
    x = 1 / (K * temp)
    dx = x - x.mean()
    slope = dx @ y / (dx @ dx)
    return -slope, y.mean() - slope * x.mean()


def plain_fit(temp, rate, fraction):
    win, total, _ = find_window(temp, rate, fraction)
    energy, icpt = line_fit(temp[win], np.log(rate[win]))
    return energy, (icpt - 2 * np.log(total)) / np.log(10)


def window_factor(length):
    tail = (length + 2) * np.exp(-length)
    return 6 * (length - 2 + tail) / length**3


def corrected_fit(traces, fraction, rounds=40):
    """Iterated fit with the coverage change in the window removed."""
    data, energies = [], []
    for temp, rate in traces:
        win, total, cov = find_window(temp, rate, fraction)
        t, c, logr = temp[win], cov[win], np.log(rate[win])
        data.append((t, c, logr, total))
        energies.append(line_fit(t, logr)[0])
    plain = np.array(energies)
    totals = np.array([d[3] for d in data])
    current = plain.copy()
    for _ in range(rounds):
        poly = np.polyfit(totals, current, 3)
        new = []
        for t, c, logr, total in data:
            change = np.polyval(poly, c) - np.polyval(poly, total)
            y = logr - 2 * np.log(c) + change / (K * t)
            new.append(line_fit(t, y)[0])
        last_move = np.max(np.abs(np.array(new) - current))
        current = np.array(new)
    assert last_move < 1e-5, "iteration has not settled"
    return plain, current


# Integrator against the closed solution for constant energy
E_CONST = 1.2
temp, cov_const, rate_const = simulate(
    0.5, energy=lambda c: E_CONST + 0 * c)


def boltzmann_integral(t):
    x = E_CONST / (K * t)
    return t * np.exp(-x) - E_CONST / K * exp1(x)


area = boltzmann_integral(temp) - boltzmann_integral(temp[0])
closed = 1 / (1 / 0.5 + NU / BETA * area)
integrator_error = np.max(np.abs(cov_const - closed))
assert integrator_error < 1e-7

# With constant energy, removing 2 ln(coverage) removes all bias
win, _, cov_est = find_window(temp, rate_const, 0.20)
const_plain = line_fit(temp[win], np.log(rate_const[win]))[0]
const_fixed = line_fit(
    temp[win], np.log(rate_const[win]) - 2 * np.log(cov_est[win]))[0]
assert abs(const_fixed - E_CONST) < 2e-4
assert E_CONST - const_plain > 0.01

# Main trace: local slope by differentiation against the formula
C0 = 0.5
temp, cov, rate = simulate(C0)
E_TRUE = true_energy(C0)
numeric = CubicSpline(temp, np.log(rate))(temp, 1) * K * temp**2
loss = K * temp**2 * rate / BETA
formula = true_energy(cov) - loss * (
    2 / cov - true_slope(cov) / (K * temp))
part = (temp > 300) & (temp < 600)
slope_error = np.max(np.abs(numeric - formula)[part])
assert slope_error < 1e-3
peak = int(np.argmax(rate))

# Early desorbed amount against its asymptotic form
i = int(np.argmax(C0 - cov >= 0.001 * C0))
kt = K * temp[i]
early = loss[i] / E_TRUE * (1 - 2 * kt / E_TRUE)
early_ratio = (C0 - cov[i]) / early
assert abs(early_ratio - 1) < 0.015

# Regression factor against an explicit least-squares fit
for length in (0.5, 2.0, 6.0):
    u = np.linspace(0, length, 20001)
    assert abs(-np.polyfit(u, np.exp(-u), 1)[0]
               - window_factor(length)) < 1e-3

# Widening the window, without and with noise
fractions = np.array([.001, .002, .003, .005, .01, .02, .05, .1, .2])
rng = np.random.default_rng(7)
noisy = [rate + SIGMA * rng.standard_normal(rate.size)
         for _ in range(400)]
rows = []
for f in fractions:
    win, total, _ = find_window(temp, rate, f)
    t = temp[win]
    fit, log_nu = plain_fit(temp, rate, f)
    length = E_TRUE / K * (1 / t[0] - 1 / t[-1])
    gain = 2 / C0 - true_slope(C0) / (K * t[-1])
    lost = C0 - cov[win][-1]
    law = -E_TRUE * gain * lost * window_factor(length)
    sample = np.array([plain_fit(temp, q, f)[0] for q in noisy])
    dx = 1 / (K * t) - np.mean(1 / (K * t))
    spread = np.sqrt(np.sum((dx * SIGMA / rate[win])**2)) / (dx @ dx)
    rms = np.sqrt(np.mean((sample - E_TRUE)**2))
    rows.append([t[0], t[-1], fit, fit - E_TRUE, law, log_nu,
                 sample.std(), spread, rms, length, gain])
rows = np.array(rows)
bias, law = rows[:, 3], rows[:, 4]
assert abs(total - C0) < 1e-4
assert np.all(bias < 0) and np.all(np.diff(bias) < 0)
assert np.all(np.abs(bias[:4] / law[:4] - 1) < 0.08)
assert abs(rows[3, 6] / rows[3, 7] - 1) < 0.15
best = int(np.argmin(rows[:, 8]))
assert 0 < best < len(fractions) - 1

# Share of the bias that comes from depletion alone, f = 1 %
win, total, cov_est = find_window(temp, rate, 0.01)
no_depletion = line_fit(
    temp[win], np.log(rate[win]) - 2 * np.log(cov_est[win]))[0]
share = (no_depletion - rows[4, 2]) / (E_TRUE - rows[4, 2])
share_law = 2 / C0 / rows[4, 10]
assert abs(share - share_law) < 0.05

# Recovery of the whole curve
coverages = np.arange(1, 10) / 10
clean = []
for c in coverages:
    t, _, r = simulate(c)
    clean.append((t, r))
truth = true_energy(coverages)
narrow = np.array([plain_fit(t, r, 0.005)[0] for t, r in clean])
wide, fixed = corrected_fit(clean, 0.02)
assert np.max(np.abs(fixed - truth)) < 2e-3
assert np.max(np.abs(wide - truth)) > 1e-2
err_plain, err_fixed = [], []
for _ in range(60):
    noisy_set = [(t, r + SIGMA * rng.standard_normal(r.size))
                 for t, r in clean]
    a, b = corrected_fit(noisy_set, 0.02)
    err_plain.append(a - truth)
    err_fixed.append(b - truth)
rms_plain = np.sqrt(np.mean(np.square(err_plain)))
rms_fixed = np.sqrt(np.mean(np.square(err_fixed)))
assert rms_fixed < rms_plain

# Neglected effects, as shifts of the fit at f = 0.5 %
F = 0.005
base = plain_fit(temp, rate, F)[0]
win = find_window(temp, rate, F)[0]
t_mid = temp[win].mean()


def shift_of(**change):
    t, _, r = simulate(C0, **change)
    return plain_fit(t, r, F)[0] - base


AREA, PUMP, VOLUME, STICK = 1e-4, 0.3, 0.06, 0.5  # m2, m3/s, m3, 1
mass = 2 * 1.008 * const.atomic_mass
speed = np.sqrt(8 * const.k * 300 / (np.pi * mass))
return_ratio = STICK * AREA * speed / (4 * PUMP)
shift_return = shift_of(readsorb=return_ratio)
lag = VOLUME / PUMP
nodes, weights = np.polynomial.laguerre.laggauss(12)
log_rate = CubicSpline(temp, np.log(rate))
delayed = sum(w * np.exp(log_rate(temp - BETA * lag * x))
              for x, w in zip(nodes, weights))
shift_lag = plain_fit(temp, delayed, F)[0] - base
OFFSET = 2.0
shift_offset = plain_fit(temp + OFFSET, rate, F)[0] - base
assert abs(shift_offset / (2 * OFFSET / t_mid * base) - 1) < 0.05
shift_background = plain_fit(temp, rate + 0.1 * FLOOR, F)[0] - base
shift_power = shift_of(power=1.0)
assert abs(shift_power / (K * t_mid) - 1) < 0.1
shift_decade = shift_of(decades=1.0)
shift_step = shift_of(step=STEP / 2)
assert abs(shift_step) < 5e-4
SOLUTION, THICK, LAYER = 0.5, 1e-4, 1.6e-10  # eV, m, m (rough)
gap = SOLUTION + E_TRUE / 2
bulk = 6 * THICK / LAYER * np.exp(-gap / (K * temp[peak])) / C0

print(f"E(c) = {E_ZERO:.2f} eV - {W:.2f} eV * c^1.5, c in ML")
print(f"prefactor {NU:.1e} 1/s, heating {BETA:.1f} K/s")
print(f"noise {SIGMA:.1e} ML/s, floor {FLOOR:.1e} ML/s")
print(f"sampling step {STEP:.1f} K")
print(f"integrator error, constant E: {integrator_error:.1e} ML")
print(f"constant E = {E_CONST:.3f} eV, f = 20 %:")
print(f"  plain {const_plain:.4f} eV, depletion removed "
      f"{const_fixed:.4f} eV")
print(f"main trace: c0 = {C0:.2f} ML, E(c0) = {E_TRUE:.4f} eV")
print(f"  E'(c0) = {true_slope(C0):.4f} eV/ML")
print(f"  peak {temp[peak]:.1f} K, {rate[peak]:.3e} ML/s")
print(f"  local slope, largest error {slope_error:.1e} eV")
print(f"  early amount / asymptotic form {early_ratio:.4f}")
print("f(%) T_low T_top(K) E_fit(eV) bias law(meV) log10(nu s)")
for f, q in zip(fractions, rows):
    print(f"{100*f:5.1f} {q[0]:.1f} {q[1]:.1f} {q[2]:.4f} "
          f"{1e3*q[3]:.2f} {1e3*q[4]:.2f} {q[5]:.2f}")
print("with noise: f(%) scatter, rms error (meV)")
for f, q in zip(fractions, rows):
    print(f"{100*f:5.1f} {1e3*q[6]:.2f} {1e3*q[8]:.2f}")
print(f"best f of those tried: {100*fractions[best]:.1f} %")
print(f"f = 0.5 %: scatter formula {1e3*rows[3, 7]:.2f} meV")
print(f"f = 1 %: L = {rows[4, 9]:.3f}, G = {rows[4, 10]:.2f} 1/ML, "
      f"C = {window_factor(rows[4, 9]):.4f}")
print(f"  depletion share {share:.3f}, from formula {share_law:.3f}")
print("c0(ML) E_true, fit 0.5 %, fit 2 %, corrected 2 % (eV)")
for q in zip(coverages, truth, narrow, wide, fixed):
    print("  %.1f  %.4f  %.4f  %.4f  %.4f" % q)
print(f"noisy curves, 2 %: rms plain {1e3*rms_plain:.2f} meV, "
      f"corrected {1e3*rms_fixed:.2f} meV")
print("shifts of E_fit at f = 0.5 % by neglected effects (meV):")
print(f"  readsorption {1e3*shift_return:.2f} (empty-surface "
      f"return ratio {return_ratio:.3f})")
print(f"  pump lag of {lag:.2f} s: {1e3*shift_lag:.2f}")
print(f"  thermometer +{OFFSET:.0f} K: {1e3*shift_offset:.2f}")
print(f"  background of 0.1 floor: {1e3*shift_background:.2f}")
print(f"  prefactor ~ T: {1e3*shift_power:.2f}")
print(f"  prefactor x10 per ML: {1e3*shift_decade:.2f}")
print(f"  halved sampling step: {1e3*shift_step:.3f}")
print(f"dissolved H at peak T / initial adsorbed H, rough: {bulk:.1e}")
print("done: every assertion held")
```

Running it gives:

```
E(c) = 1.30 eV - 0.25 eV * c^1.5, c in ML
prefactor 1.0e+13 1/s, heating 2.0 K/s
noise 2.0e-06 ML/s, floor 2.0e-05 ML/s
sampling step 0.2 K
integrator error, constant E: 1.8e-10 ML
constant E = 1.200 eV, f = 20 %:
  plain 1.1474 eV, depletion removed 1.2000 eV
main trace: c0 = 0.50 ML, E(c0) = 1.2116 eV
  E'(c0) = -0.2652 eV/ML
  peak 459.2 K, 1.151e-02 ML/s
  local slope, largest error 1.0e-08 eV
  early amount / asymptotic form 1.0072
f(%) T_low T_top(K) E_fit(eV) bias law(meV) log10(nu s)
  0.1 357.2 373.2 1.2081 -3.55 -3.49 12.95
  0.2 357.2 379.8 1.2063 -5.34 -5.27 12.92
  0.3 357.2 383.8 1.2047 -6.87 -6.76 12.90
  0.5 357.2 389.0 1.2021 -9.53 -9.36 12.87
  1.0 357.2 396.4 1.1964 -15.18 -14.78 12.79
  2.0 357.2 404.2 1.1870 -24.58 -23.58 12.66
  5.0 357.2 415.6 1.1635 -48.11 -44.26 12.35
 10.0 357.2 425.6 1.1297 -81.94 -70.80 11.89
 20.0 357.2 438.2 1.0674 -144.22 -110.83 11.07
with noise: f(%) scatter, rms error (meV)
  0.1 17.41 17.43
  0.2 9.40 9.75
  0.3 7.15 8.53
  0.5 5.26 9.44
  1.0 3.66 14.42
  2.0 2.66 23.83
  5.0 1.76 47.41
 10.0 1.30 81.52
 20.0 1.00 143.95
best f of those tried: 0.3 %
f = 0.5 %: scatter formula 5.30 meV
f = 1 %: L = 3.893, G = 11.76 1/ML, C = 0.2048
  depletion share 0.340, from formula 0.340
c0(ML) E_true, fit 0.5 %, fit 2 %, corrected 2 % (eV)
  0.1  1.2921  1.2842  1.2737  1.2924
  0.2  1.2776  1.2704  1.2601  1.2777
  0.3  1.2589  1.2513  1.2397  1.2589
  0.4  1.2368  1.2282  1.2153  1.2367
  0.5  1.2116  1.2021  1.1870  1.2116
  0.6  1.1838  1.1731  1.1559  1.1839
  0.7  1.1536  1.1417  1.1222  1.1537
  0.8  1.1211  1.1079  1.0861  1.1212
  0.9  1.0865  1.0722  1.0481  1.0864
noisy curves, 2 %: rms plain 26.48 meV, corrected 3.68 meV
shifts of E_fit at f = 0.5 % by neglected effects (meV):
  readsorption -0.08 (empty-surface return ratio 0.074)
  pump lag of 0.20 s: 2.47
  thermometer +2 K: 12.94
  background of 0.1 floor: -31.51
  prefactor ~ T: 31.98
  prefactor x10 per ML: -1.81
  halved sampling step: 0.012
dissolved H at peak T / initial adsorbed H, rough: 5.5e-06
done: every assertion held
```
